\section*{Spreading and constriction resistance of a circular ohmic contact}

Current that enters a large body through a small disc fans out below it, and the voltage needed to drive it defines a resistance set by the disc radius. This guide derives that resistance for an equipotential disc, for two bodies touching through a disc, and for a disc that injects current uniformly. At each pause, write down your prediction before reading on.

\subsection*{1. Premises and conventions}

The body fills the half-space $z>0$ and has a uniform, isotropic resistivity $\rho$. The contact is the disc $r\le a$ in the plane $z=0$, where $r$ is the distance from the $z$ axis. The rest of the plane is insulating. The contact is ohmic with zero interface resistance, and $\rho$ keeps its value right up to the disc.

The potential $V$ is counted from its zero-current value at each point, so built-in potentials drop out. The current $I$ is positive when it flows into the body, and it leaves through a remote electrode at $V=0$. The flow is steady and obeys Ohm's law, $\mathbf j=-\nabla V/\rho$. Charge conservation, $\nabla\cdot\mathbf j=0$, then gives
\begin{equation}
\nabla^2V=0\qquad (z>0).
\label{laplace}
\end{equation}
For a disc held at the potential $V_0$ the boundary conditions are
\begin{equation}
V=V_0\ (z=0,\ r<a),\qquad
\frac{\partial V}{\partial z}=0\ (z=0,\ r>a).
\label{bc}
\end{equation}
Let $D$ be the distance from the disc centre and $\delta$ the distance from the rim. We seek a bounded potential with $V=O(1/D)$ and $|\nabla V|=O(1/D^2)$ far away, and with $|\nabla V|=O(\delta^{-1/2})$ near the rim.

These conditions admit one solution at most. Let $w$ be the difference of two solutions, and apply Gauss's theorem to $w\nabla w$ in a large half-ball from which a thin half-torus of radius $\delta$ around the rim is removed. On the disc $w=0$, and on the insulating plane $\partial w/\partial z=0$, so neither contributes. The large hemisphere contributes $O(1/D)$. The half-torus has an area $O(\delta)$ and contributes $O(\delta^{1/2})$. In the limit $\int|\nabla w|^2\,d\tau=0$, so $w$ is constant, and its decay makes it zero.

\paragraph{Pause and predict.} Before solving anything, decide how the resistance depends on $\rho$ and $a$.

\paragraph{Answer.} The premises supply one resistivity and one length. Since $\rho$ has the dimension of resistance times length, $R=C\rho/a$ with a pure number $C$. The remaining task is to find $C$.

\subsection*{2. Coordinates that fit the disc}

Introduce $s\ge0$ and $0\le t\le1$ through
\begin{equation}
r=a\sqrt{(1+s^2)(1-t^2)},\qquad z=a\,s\,t .
\label{coords}
\end{equation}
For $s=0$ we have $z=0$ and $r=a\sqrt{1-t^2}\le a$, which is the disc. For $t=0$ we have $z=0$ and $r=a\sqrt{1+s^2}\ge a$, which is the insulating plane. Squaring and adding gives
\begin{equation}
D^2=r^2+z^2=a^2(1+s^2-t^2),
\label{distance}
\end{equation}
so large distance means large $s$.

\paragraph{Pause and predict.} The disc is a surface of constant $s$. On which variable might $V$ depend?

\paragraph{Answer.} Try $V=V(s)$. This makes the disc an equipotential. It also satisfies the insulating condition, because the normal derivative at $t=0$ is proportional to $\partial V/\partial t=0$. Laplace's equation remains to be met.

For that we need the scale factors. Differentiation of \eqref{coords} gives
\begin{equation}
\frac{\partial r}{\partial s}=a s\sqrt{\frac{1-t^2}{1+s^2}},\quad
\frac{\partial z}{\partial s}=a t,\quad
\frac{\partial r}{\partial t}=-a t\sqrt{\frac{1+s^2}{1-t^2}},\quad
\frac{\partial z}{\partial t}=a s .
\end{equation}
The products $(\partial r/\partial s)(\partial r/\partial t)=-a^2st$ and $(\partial z/\partial s)(\partial z/\partial t)=a^2st$ cancel, so the coordinates are orthogonal. The sums of squares are
\begin{equation}
h_s^2=a^2\frac{s^2+t^2}{1+s^2},\qquad
h_t^2=a^2\frac{s^2+t^2}{1-t^2},
\label{scale}
\end{equation}
and the azimuthal scale factor is $h_\varphi=r$. For a function of $s$ alone, the Laplacian in orthogonal coordinates is
\begin{equation}
\nabla^2V=\frac{1}{h_sh_th_\varphi}\frac{\partial}{\partial s}
\left(\frac{h_th_\varphi}{h_s}\frac{dV}{ds}\right),
\qquad \frac{h_th_\varphi}{h_s}=a(1+s^2).
\end{equation}
The variable $t$ has dropped out of the bracket, so the trial form works provided that
\begin{equation}
\frac{d}{ds}\left[(1+s^2)\frac{dV}{ds}\right]=0 .
\end{equation}
One integration gives $dV/ds=-K/(1+s^2)$, and a second gives $V=V_0-K\arctan s$. The condition $V\to0$ for $s\to\infty$ fixes $K=2V_0/\pi$. Hence
\begin{equation}
V=V_0\left(1-\frac{2}{\pi}\arctan s\right).
\label{potential}
\end{equation}

The growth conditions hold too. The field strength is
\begin{equation}
|\nabla V|=\frac{1}{h_s}\left|\frac{dV}{ds}\right|
=\frac{2V_0}{\pi a\sqrt{(1+s^2)(s^2+t^2)}} .
\label{field}
\end{equation}
Near the rim $s$ and $t$ are small, $r-a\approx a(s^2-t^2)/2$ and $z=ast$, so $\delta\approx a(s^2+t^2)/2$ and the field grows as $\delta^{-1/2}$. Far away $s\approx D/a$, so $V$ falls as $1/D$ and the field as $1/D^2$. Equation \eqref{potential} is therefore the solution.

\subsection*{3. Current density and resistance}

\paragraph{Pause and predict.} Is the current density under the disc largest at the centre or towards the rim?

\paragraph{Answer.} On the disc $s=0$, and \eqref{field} becomes $2V_0/(\pi a t)$ with $t=\sqrt{1-r^2/a^2}$. The current density into the body is
\begin{equation}
j(r)=\frac{2V_0}{\pi\rho\sqrt{a^2-r^2}},
\label{jv}
\end{equation}
which rises from the centre and diverges at the rim. The total current is nevertheless finite:
\begin{equation}
I=\int_0^a j(r)\,2\pi r\,dr
=\frac{4V_0}{\rho}\int_0^a\frac{r\,dr}{\sqrt{a^2-r^2}}
=\frac{4aV_0}{\rho}.
\end{equation}
Division of $V_0$ by $I$ gives the Maxwell spreading resistance
\begin{equation}
R=\frac{V_0}{I}=\frac{\rho}{4a}.
\label{maxwell}
\end{equation}
The pure number is $C=1/4$. Substitution of $V_0=\rho I/(4a)$ in \eqref{jv} gives
\begin{equation}
j(r)=\frac{I}{2\pi a\sqrt{a^2-r^2}} .
\label{ji}
\end{equation}
At the centre this equals $I/(2\pi a^2)$, half of the mean density $I/(\pi a^2)$.

\paragraph{Pause and predict.} How deep on the axis must you go before the potential has fallen to $V_0/2$?

\paragraph{Answer.} On the axis $t=1$ and $s=z/a$. Equation \eqref{potential} gives $V=V_0/2$ when $\arctan(z/a)=\pi/4$, that is, at $z=a$.

\subsection*{4. A second route: adding point sources}

A current $dI$ injected at one point of an insulated surface spreads evenly over hemispheres. At a distance $\ell$ the density is $dI/(2\pi\ell^2)$, and integration of $\rho$ times this density from $\ell$ to infinity gives the potential $\rho\,dI/(2\pi\ell)$. Laplace's equation is linear, so a density $j$ on the disc produces
\begin{equation}
V(P)=\frac{\rho}{2\pi}\int_{\rm disc}\frac{j\,dA'}{\ell},
\label{super}
\end{equation}
where $\ell$ is the distance from $P$ to the element $dA'$.

\paragraph{Pause and predict.} Insert the density \eqref{ji} and let $P$ be any point inside the disc. What should the integral yield?

\paragraph{Answer.} It should yield $\rho I/(4a)$ wherever $P$ lies. To check this, use polar coordinates centred on $P$, so that $dA'=\ell\,d\ell\,d\theta$ and the factor $\ell$ cancels. Opposite directions join into full chords through $P$, with $\theta$ running over a range $\pi$. Let a chord have half-length $c$, and let $x$ be the position along it measured from its midpoint. The midpoint lies at a distance $\sqrt{a^2-c^2}$ from the disc centre, so $a^2-r^2=c^2-x^2$. Each chord then contributes
\begin{equation}
\int_{-c}^{c}\frac{dx}{\sqrt{c^2-x^2}}=\pi,
\end{equation}
whatever its length. Integration over the chord directions supplies a second factor $\pi$, and
\begin{equation}
V(P)=\frac{\rho}{2\pi}\,\frac{I}{2\pi a}\,\pi\cdot\pi=\frac{\rho I}{4a}.
\end{equation}
The disc is an equipotential, and \eqref{maxwell} is confirmed without the special coordinates.

\subsection*{5. Two bodies in contact}

Let a second body of resistivity $\rho_2$ fill $z<0$, and call the resistivity of the first $\rho_1$. The bodies touch on the disc and are insulated from each other elsewhere. The far end of body 2 is held at $U$, that of body 1 at zero. Across the disc, both $V$ and the normal current density are continuous.

\paragraph{Pause and predict.} With unequal resistivities, can the disc still be an equipotential?

\paragraph{Answer.} Suppose that it is, at a potential $V_c$. Solution \eqref{potential} applies on each side, with a drop $V_c$ in body 1 and a drop $U-V_c$ in body 2. By \eqref{jv}, both current densities have the same radial shape, so continuity at every $r$ reduces to one condition:
\begin{equation}
\frac{V_c}{\rho_1}=\frac{U-V_c}{\rho_2}
\quad\Longrightarrow\quad
V_c=\frac{\rho_1U}{\rho_1+\rho_2}.
\end{equation}
The supposition is consistent. The solution is also unique: repeat the argument of Section 1 with the weight $1/\rho_i$ in each body, and the two disc terms cancel by continuity. The current is $I=4aV_c/\rho_1$, which gives the Holm constriction resistance
\begin{equation}
R_{12}=\frac{U}{I}=\frac{\rho_1+\rho_2}{4a}.
\label{holm}
\end{equation}
For equal resistivities it becomes $\rho/(2a)$.

\subsection*{6. Uniform injection}

Return to one body, and let the disc inject the uniform density $j_0=I/(\pi a^2)$. The disc potential now varies with $r$, so a resistance needs a definition. Take the potential averaged over the disc area, divided by the current: $R_{\rm u}=\langle V\rangle/I$. Since $j_0$ is uniform, the power supplied is $\int j_0V\,dA=I\langle V\rangle=I^2R_{\rm u}$.

\paragraph{Pause and predict.} Will $R_{\rm u}$ be larger or smaller than $\rho/(4a)$?

\paragraph{Answer.} Compare the powers at equal $I$. Write the uniform density as $j_0=j+\eta$, where $j$ is the density \eqref{ji} and $\int\eta\,dA=0$. By \eqref{super}, the power is a double integral over the disc with the symmetric kernel $\rho/(2\pi\ell)$. The two cross terms are therefore equal, and
\begin{equation}
I^2R_{\rm u}=I^2R+2\int\eta\,V_j\,dA+P_\eta .
\end{equation}
Here $V_j$ is the potential produced by $j$, and $P_\eta$ is the power supplied when $\eta$ acts alone. Section 4 showed that $V_j$ is constant on the disc, so the middle term vanishes. The last term equals the Joule heat of a non-zero current and is positive. Hence $R_{\rm u}>R$.

To find the value, insert $j_0$ in \eqref{super} and average over the disc:
\begin{equation}
\langle V\rangle=\frac{\rho j_0}{2\pi}\,\frac{S}{\pi a^2},\qquad
S=\int_{\rm disc}dA\int_{\rm disc}\frac{dA'}{\ell}.
\label{avg}
\end{equation}
Exchange of the two points leaves the integrand unchanged. Pairs in which the primed point is nearer the centre therefore contribute half of $S$. For such pairs, with the outer point at radius $b$, the inner integral covers a disc of radius $b$ seen from its own rim. Use polar coordinates centred on the rim point, with $\theta$ measured from the direction to the centre. The chord length is $2b\cos\theta$, so
\begin{equation}
\int_{r'<b}\frac{dA'}{\ell}=\int_{-\pi/2}^{\pi/2}2b\cos\theta\,d\theta=4b .
\end{equation}
The outer integral then gives
\begin{equation}
S=2\int_0^a 4b\,(2\pi b)\,db=\frac{16\pi a^3}{3}.
\end{equation}
With $j_0=I/(\pi a^2)$, equation \eqref{avg} becomes
\begin{equation}
R_{\rm u}=\frac{\langle V\rangle}{I}
=\frac{\rho}{2\pi}\,\frac{1}{\pi^2a^4}\,\frac{16\pi a^3}{3}
=\frac{8\rho}{3\pi^2a},
\qquad
\frac{R_{\rm u}}{R}=\frac{32}{3\pi^2}.
\label{uniform}
\end{equation}
The ratio exceeds one by 8.1 percent, in agreement with the sign found from the power.

\subsection*{7. Illustration: a probe on silicon}

A spreading-resistance probe touches silicon on a disc of radius $a=$ 2~$\mu$m and carries 0.1~mA. The silicon is modelled as a half-space with an assumed resistivity of 0.1~$\Omega\,$cm. The probe is modelled as a second half-space with an assumed resistivity of 0.2~$\Omega\,\mu$m. The premises of Section 1 apply to both.

\paragraph{Pause and predict.} Which body sets the resistance of this model, and by what rule do you compare them?

\paragraph{Answer.} By \eqref{holm}, the two contributions are in the ratio of the resistivities. They are
\begin{itemize}
\item silicon side, $\rho_1/(4a)$: 125~$\Omega$;
\item probe side, $\rho_2/(4a)$: 0.0250~$\Omega$;
\item sum: 125.025~$\Omega$.
\end{itemize}
The probe side adds less than a thousandth of the silicon side. The voltage across the silicon is 12.5~mV. The current density at the disc centre is 398~A/cm$^2$, against a mean of 796~A/cm$^2$.

On the axis in the silicon, nine tenths of this voltage has been dropped when $\arctan(z/a)=9\pi/20$, which is at a depth of 12.6~$\mu$m. If the disc injected the same current uniformly into the silicon, the area-averaged potential would correspond to 135~$\Omega$ in place of 125~$\Omega$.